# Is the compound stable? Ask its neighbours

Take a model system with four phases of fixed composition: Cu, Cu₃Sn, Cu₆Sn₅ and Sn. Let $x$ be the mole fraction of Sn, and let $g$ be the Gibbs energy of formation from Cu and Sn **per mole of atoms**. All phases are at the same temperature and pressure, and interfaces carry no energy. Sn stays in its reference phase, so $g=0$ for both elements.

For each compound $g=h-Ts$, with $h$ and $s$ independent of temperature. Their values are assumed, so the numerical results belong to the model:

| Phase | $x$ | $h$ in kJ/mol (assumed) | $s$ in J/(mol K) (assumed) |
|---|---|---|---|
| Cu₃Sn | 1/4 | −8.0 | −1.0 |
| Cu₆Sn₅ | 5/11 | −7.0 | −2.5 |
| Sn | 1 | 0 | 0 |

A phase is called stable here if no mixture of the other phases with the same overall composition has a lower Gibbs energy. The question is whether Cu₆Sn₅ is stable at 750 K, and at what temperature it decomposes.

## A wrong attempt

**Warning: this attempt is wrong, and so are both of its answers.**

1. At 750 K, the formation energy of Cu₆Sn₅ is $g=h-Ts=$ −5.125 kJ/mol.
2. This is negative, so Cu₆Sn₅ is stable.
3. It decomposes when $g=0$, at $T=h/s=$ 2800 K.

**Pause and predict.** Mix Cu₃Sn and Sn in the proportions that give the composition of Cu₆Sn₅. What does the test in line 2 say about this mixture?

## The symptom

The atoms balance in

$$\mathrm{Cu_6Sn_5}\rightarrow 2\,\mathrm{Cu_3Sn}+3\,\mathrm{Sn}.$$

Of the 11 atoms, 8 go into Cu₃Sn and 3 into Sn. One mole of atoms of the mixture therefore has the formation energy

$$\tfrac{8}{11}\,g_{\mathrm{Cu_3Sn}}+\tfrac{3}{11}\cdot 0,$$

which is −5.273 kJ/mol at 750 K.

This is negative too, so the test passes both the compound and the mixture. Yet they contain the same atoms and differ in Gibbs energy. The mixture lies lower, so the compound can lower its Gibbs energy by decomposing. It is not stable.

## The faulty line

Line 2 is at fault. A negative $g$ shows that the compound lies below a mixture of the *elements*. It does not compare the compound with a mixture containing Cu₃Sn. Line 3 repeats the fault by setting the compound equal to the elements.

**Pause and predict.** Which energy should replace zero on the right of $g<0$?

## The mended derivation

Let a compound at $x$ lie between neighbours at $x_1$ and $x_2$, with $x_1<x<x_2$. Split one mole of atoms into $n_1$ moles of atoms in the first neighbour and $n_2$ in the second. Conservation of atoms requires

$$n_1+n_2=1,\qquad n_1x_1+n_2x_2=x.$$

The solution is

$$n_1=\frac{x_2-x}{x_2-x_1},\qquad n_2=\frac{x-x_1}{x_2-x_1}.$$

The Gibbs energy of the mixture is $n_1g_1+n_2g_2$, the height at $x$ of the straight line joining the neighbours. Stability against this pair, with no tie, requires

$$\boxed{\,g(x)<\frac{(x_2-x)\,g_1+(x-x_1)\,g_2}{x_2-x_1}\,}$$

For Cu₆Sn₅ the neighbours are Cu₃Sn and Sn, which gives $n_1=8/11$ and $n_2=3/11$.

Does a mixture containing free Cu need a separate test? Since $x>1/4$, such a mixture has enough free Sn to turn all its free Cu into Cu₃Sn. That step lowers the Gibbs energy as long as $g_1<0$, which holds in the model below 8000 K. Below that temperature, the boxed test decides stability in this model.

**Pause and predict.** Both sides of the test change with temperature. Where do they meet?

Define the decomposition quantities per mole of atoms of compound:

$$\Delta h=n_1h_1+n_2h_2-h,\qquad \Delta s=n_1s_1+n_2s_2-s.$$

The margin of stability is $\Delta g=\Delta h-T\Delta s$, and the compound is stable while $\Delta g>0$. Equality gives

$$T_d=\frac{\Delta h}{\Delta s}.$$

Here $\Delta h=$ 1.18 kJ/mol and $\Delta s=$ 1.77 J/(mol K). Both are positive, so the margin falls as temperature rises: the compound is stable below $T_d$ and decomposes above it. The result is $T_d=$ 667 K.

At 750 K the margin is −0.148 kJ/mol. Its negative sign confirms that Cu₆Sn₅ is unstable there.

## The size of the error

| Quantity in the model | Wrong attempt | Mended result |
|---|---|---|
| Margin at 750 K, in kJ/mol | 5.125 | −0.148 |
| Verdict at 750 K | stable | unstable |
| Decomposition temperature, in K | 2800 | 667 |

The slip overstates the margin by 5.273 kJ/mol, which is the depth of the neighbours' line below zero. It overstates the decomposition temperature by 2133 K, a factor of 4.20.